# Blueshift of interlayer excitons from the parallel-plate formula: a numerical check

```python
"""Blueshift of interlayer excitons in the parallel-plate mean-field picture.

Result under test: shift = e^2 n d / (eps0 eps_r), in atomic units 4 pi n d / eps_r.
n     : exciton density            d : distance between electron and hole planes
eps_r : relative permittivity      U(r) : repulsion of two parallel vertical dipoles
g(r)  : pair distribution, equal to 1 when positions are uncorrelated
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

density_cm2 = 1.0e12
density = density_cm2 * 1.0e-14          # per nm^2
separation = 0.6
eps_r = 6.0
temperature = 300.0                      # K
carrier_mass = 0.4                       # electron and hole, in electron masses
exciton_radius = 1.5
spot_radius = 1000.0

e = const.e
coulomb = e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9       # eV nm
hbar2_over_me = const.hbar**2 / const.m_e / e * 1e18           # eV nm^2
kT = const.k * temperature / e


def plate_shift(n):
    """Derived formula in SI units; n per nm^2, result in eV."""
    return e * n * 1e18 * separation * 1e-9 / (const.epsilon_0 * eps_r)


def repulsion(r):
    return 2 * coulomb * (1 / r - 1 / np.sqrt(r**2 + separation**2))


def tail_integral(radius):
    """Integral of U over the plane outside a circle."""
    root = np.sqrt(radius**2 + separation**2)
    return 4 * np.pi * coulomb * separation**2 / (root + radius)


shift = plate_shift(density)

# The same formula in atomic units, converted to eV at the end.
bohr = const.physical_constants["Bohr radius"][0] * 1e9
hartree = const.physical_constants["Hartree energy in eV"][0]
shift_au = 4 * np.pi * density * bohr**2 * (separation / bohr) / eps_r
assert abs(shift_au * hartree / shift - 1) < 1e-7


def solve_sheets(n):
    """Finite-difference Poisson equation for two charged sheets.

    Returns potential step (V), field energy per area (eV/nm^2),
    field between the sheets (V/m) and largest field outside (V/m).
    """
    cells = 20
    nodes = 3 * cells + 1
    step = separation * 1e-9 / cells
    matrix = np.zeros((nodes, nodes))
    source = np.zeros(nodes)
    for i in range(1, nodes - 1):
        matrix[i, i - 1:i + 2] = [-1.0, 2.0, -1.0]
    matrix[0, :2] = [1.0, -1.0]          # no field at the far left
    matrix[-1, -1] = 1.0                 # zero potential at the far right
    sheet_charge = e * n * 1e18
    source[cells] = sheet_charge * step / (const.epsilon_0 * eps_r)
    source[2 * cells] = -source[cells]
    potential = np.linalg.solve(matrix, source)
    field = -np.diff(potential) / step
    energy = 0.5 * const.epsilon_0 * eps_r * np.sum(field**2) * step
    outside = max(np.abs(field[:cells]).max(), np.abs(field[2 * cells:]).max())
    drop = potential[cells] - potential[2 * cells]
    return drop, energy / e * 1e-18, field[cells + cells // 2], outside


drop, field_energy, field, field_outside = solve_sheets(density)
dn = 1e-3 * density
removal_energy = (solve_sheets(density + dn)[1]
                  - solve_sheets(density - dn)[1]) / (2 * dn)
mean_energy = field_energy / density
assert abs(drop / shift - 1) < 1e-8
assert abs(removal_energy / shift - 1) < 1e-6
assert abs(mean_energy / shift - 0.5) < 1e-8
assert field_outside < 1e-6 * field

# Pair picture: add up the repulsion from uncorrelated neighbours.
inner = quad(lambda r: 2 * np.pi * r * repulsion(r), 0, 10.0, epsabs=1e-12)[0]
outer = quad(lambda r: 2 * np.pi * r * repulsion(r), 10.0, 200.0,
             epsabs=1e-12)[0]
assert abs(outer / (tail_integral(10.0) - tail_integral(200.0)) - 1) < 1e-6
pair_shift = density * (inner + outer + tail_integral(200.0))
assert abs(pair_shift / shift - 1) < 1e-7


def thermal_pairs(relative_mass, wall, points, max_angular):
    """Thermal density of the relative motion in a disc, with and without U.

    Returns radii, g(r) as their ratio, and the free density per nm^2.
    """
    h = wall / points
    r = (np.arange(points) + 0.5) * h
    kinetic = hbar2_over_me / (2 * relative_mass)
    off = -kinetic * np.arange(1, points) * h / (
        h**2 * np.sqrt(r[:-1] * r[1:]))
    totals = []
    for potential in (np.zeros(points), repulsion(r)):
        total = np.zeros(points)
        for m in range(max_angular + 1):
            diagonal = kinetic * (2 / h**2 + m**2 / r**2) + potential
            matrix = np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)
            energies, states = np.linalg.eigh(matrix)
            weight = np.exp(-energies / kT) * (1 if m == 0 else 2)
            total += (states**2) @ weight
        totals.append(total / (2 * np.pi * r * h))
    return r, totals[1] / totals[0], totals[0]


def correlated_shift(r, g, cutoff=10.0):
    h = r[1] - r[0]
    near = r < cutoff
    integral = np.sum(2 * np.pi * r[near] * h * repulsion(r[near]) * g[near])
    return density * (integral + tail_integral(cutoff))


# Two excitons of mass 2*carrier_mass have relative mass carrier_mass.
r, g, free_density = thermal_pairs(carrier_mass, 20.0, 400, 36)
expected_free = carrier_mass * kT / (2 * np.pi * hbar2_over_me)
middle = (r > 1) & (r < 10)
assert np.max(np.abs(free_density[middle] / expected_free - 1)) < 5e-3
# Interaction part only: the change in the pairs' kinetic energy is left out.
gas_shift = correlated_shift(r, g)
# With g = 1 the grid sum must return the plate value (midpoint-rule error).
assert abs(correlated_shift(r, np.ones_like(r)) / shift - 1) < 5e-3
r_coarse, g_coarse, _ = thermal_pairs(carrier_mass, 20.0, 200, 36)
assert abs(correlated_shift(r_coarse, g_coarse) / gas_shift - 1) < 0.02

# Heavy particles must follow the classical Boltzmann factor; the tolerance
# covers the remaining quantum correction of about one per cent.
r_heavy, g_heavy, _ = thermal_pairs(40 * carrier_mass, 5.0, 250, 60)
for distance in (1.5, 2.0, 2.5):
    k = np.argmin(np.abs(r_heavy - distance))
    assert abs(g_heavy[k] - np.exp(-repulsion(r_heavy[k]) / kT)) < 0.03

# Triangular lattice with the same density.
lattice_constant = np.sqrt(2 / (np.sqrt(3) * density))


def lattice_shift(cutoff):
    size = int(1.3 * cutoff / lattice_constant) + 2
    i, j = np.meshgrid(np.arange(-size, size + 1), np.arange(-size, size + 1))
    distance = lattice_constant * np.sqrt(i**2 + i * j + j**2)
    chosen = distance[(distance > 0) & (distance < cutoff)]
    return np.sum(repulsion(chosen)) + density * tail_integral(cutoff)


ordered_shift = lattice_shift(2000.0)
assert abs(lattice_shift(1000.0) / ordered_shift - 1) < 2e-3
assert 0 < ordered_shift < gas_shift < shift

# Neighbours close enough for the excitons to overlap.
reach = 2 * exciton_radius
close = r < reach
neighbours_random = density * np.pi * reach**2
neighbours_gas = density * np.sum(2 * np.pi * r[close] * (r[1] - r[0]) * g[close])
assert neighbours_gas < neighbours_random

thermal_area = 2 * np.pi * hbar2_over_me / (2 * carrier_mass * kT)
spot_loss = density * tail_integral(spot_radius)
# Density the plate formula would give from the interaction part alone.
apparent_density = density_cm2 * gas_shift / shift

print("INPUTS")
print(f"exciton density              {density_cm2:.1e} cm^-2")
print(f"same density                 {density:.3f} nm^-2")
print(f"layer separation             {separation:.2f} nm")
print(f"relative permittivity        {eps_r:.1f}")
print(f"temperature                  {temperature:.0f} K")
print(f"thermal energy kT            {kT:.4f} eV")
print(f"electron and hole mass       {carrier_mass:.2f} electron masses")
print(f"exciton radius (rough)       {exciton_radius:.1f} nm")
print(f"spot radius                  {spot_radius:.0f} nm")
print("PLATE FORMULA")
print(f"e^2/(4 pi eps0 eps_r)        {coulomb:.4f} eV nm")
print(f"field between layers         {field * 1e-8:.4f} MV/cm")
print(f"shift from formula           {shift:.5f} eV")
print(f"shift from formula           {shift * 1e3:.2f} meV")
print(f"shift from field energy      {removal_energy:.5f} eV")
print(f"shift from pair integral     {pair_shift:.5f} eV")
print(f"mean energy per exciton      {mean_energy:.5f} eV")
print("NEGLECTED EFFECTS")
print(f"interaction part, warm gas   {gas_shift:.4f} eV")
print(f"ratio to plate value         {gas_shift / shift:.2f}")
print(f"plate n from interaction     {apparent_density:.1e} cm^-2")
for distance in (1.0, 2.0, 4.0, 8.0):
    print(f"g at {distance:.0f} nm                    "
          f"{np.interp(distance, r, g):.3f}")
print(f"phase-space density          {density * thermal_area:.2f}")
print(f"lattice constant             {lattice_constant:.2f} nm")
print(f"shift, triangular lattice    {ordered_shift:.5f} eV")
print(f"close neighbours, random     {neighbours_random:.2f}")
print(f"close neighbours, warm gas   {neighbours_gas:.2f}")
print(f"loss from finite spot        {spot_loss:.1e} eV")
print("checks complete")
```

Running it gives:

```
INPUTS
exciton density              1.0e+12 cm^-2
same density                 0.010 nm^-2
layer separation             0.60 nm
relative permittivity        6.0
temperature                  300 K
thermal energy kT            0.0259 eV
electron and hole mass       0.40 electron masses
exciton radius (rough)       1.5 nm
spot radius                  1000 nm
PLATE FORMULA
e^2/(4 pi eps0 eps_r)        0.2400 eV nm
field between layers         0.3016 MV/cm
shift from formula           0.01810 eV
shift from formula           18.10 meV
shift from field energy      0.01810 eV
shift from pair integral     0.01810 eV
mean energy per exciton      0.00905 eV
NEGLECTED EFFECTS
interaction part, warm gas   0.0034 eV
ratio to plate value         0.19
plate n from interaction     1.9e+11 cm^-2
g at 1 nm                    0.164
g at 2 nm                    0.519
g at 4 nm                    0.918
g at 8 nm                    0.993
phase-space density          0.23
lattice constant             10.75 nm
shift, triangular lattice    0.00077 eV
close neighbours, random     0.28
close neighbours, warm gas   0.14
loss from finite spot        5.4e-06 eV
checks complete
```
